**Potential steps at Ge/GaAs(001) junctions with one mixed plane**

In linear response, the half-Ga and half-As junctions differ in potential step by $e/(4\varepsilon_0\varepsilon a)$, where $a$ is the cubic lattice constant and $\varepsilon$ the dielectric constant. The program places nuclear charges relative to Ge on a diamond lattice of polarizable point dipoles and solves for all dipoles together. It asserts that the steps agree with the formula without screening and for dielectric constants 5 and 13. At 13 the agreement holds only for the symmetric solution of the linear equations: above a dielectric constant of about 6.7 the point-dipole lattice is unstable to a transverse dipole pattern, which symmetry keeps at zero here. The program's stiffness assertion tests only laterally uniform dipoles normal to the planes. Without screening, the program asserts agreement with the formula for both ordered and averaged mixed planes. Further assertions cover the effect of intermixing, the field of a fully abrupt junction, and convergence with cell length and charge width. For $a=0.565$ nm and $\varepsilon=13$, the output gives steps of about $-0.308$ V (half-As) and $+0.308$ V (half-Ga), a difference of 0.616 V. The remaining lines size neglected effects from rough inputs; nonlinear electronic response is not included.

## Program and output

```python
# Result under test: in linear response, Ge/GaAs(001) junctions with one mixed
# plane have steps
#   half-Ge half-As: -s0*d/(4*eps0*eps),  half-Ge half-Ga: +s0*d/(4*eps0*eps),
# so that they differ by e/(4*eps0*eps*a).
# a: cubic lattice constant, d = a/4: plane spacing, s0 = 2e/a^2: one proton
# per atom of a plane, eps: dielectric constant. A step is the mean potential
# in GaAs minus that in Ge. Nuclear charges relative to Ge: As +1, Ga -1.
# The test uses charges and polarizable point dipoles on a diamond lattice.
# Lattice calculations use length unit a and potential unit e/(4 pi eps0 a).
import numpy as np
from scipy import constants as const

e, eps0, kB = const.e, const.epsilon_0, const.k
a = 0.565e-9
eps = 13.0
temperature = 300.0
d = a / 4
s0 = 2 * e / a**2
volt_unit = e / (4 * np.pi * eps0 * a)


def step_formula(eps_value, moved=0.0):
    """Half-As step in V; moved = protons per atom shifted to the next plane."""
    return -s0 * d / (eps0 * eps_value) * (0.25 - moved)


class DiamondSupercell:
    """Periodic stack of (001) planes, two atoms per plane, lateral cell a x a."""

    def __init__(self, planes, width=0.05):
        self.planes = planes
        layers = [[(0, 0), (.5, .5)], [(.25, .25), (.75, .75)],
                  [(.5, 0), (0, .5)], [(.75, .25), (.25, .75)]]
        sites = np.array([(x, y, n / 4) for n in range(planes)
                          for x, y in layers[n % 4]])
        length = planes / 4
        gmax = 4.3 / width
        nx = int(gmax / (2 * np.pi)) + 1
        nz = int(gmax * length / (2 * np.pi)) + 1
        ix, iy, iz = np.meshgrid(np.arange(-nx, nx + 1),
                                 np.arange(-nx, nx + 1),
                                 np.arange(0, nz + 1), indexing="ij")
        ix, iy, iz = ix.ravel(), iy.ravel(), iz.ravel()
        half = (iz > 0) | ((iz == 0) & ((iy > 0) | ((iy == 0) & (ix > 0))))
        g = 2 * np.pi * np.column_stack((ix, iy, iz / length))[half]
        g2 = np.sum(g**2, axis=1)
        g, g2 = g[g2 <= gmax**2], g2[g2 <= gmax**2]
        # factor 2 restores the omitted half of reciprocal space
        weight = 2 * 4 * np.pi / length * np.exp(-g2 * width**2) / g2
        phase = g @ sites.T
        c, s = np.cos(phase), np.sin(phase)

        def even(w):
            return c.T @ (w[:, None] * c) + s.T @ (w[:, None] * s)

        def odd(w):
            return s.T @ (w[:, None] * c) - c.T @ (w[:, None] * s)

        identity = np.eye(len(sites))
        # each site must not feel its own smeared charge or dipole
        self.potential = even(weight) - identity / (width * np.sqrt(np.pi))
        self.field = [odd(weight * g[:, i]) for i in range(3)]
        self_dipole = identity / (6 * np.sqrt(np.pi) * width**3)
        self.tensor = [[-even(weight * g[:, i] * g[:, j])
                        + (self_dipole if i == j else 0)
                        for j in range(3)] for i in range(3)]

    def plane_potential(self, charges, eps_value):
        """Plane means of the site potentials, smoothed over Ga and As."""
        q = charges.ravel()
        v = self.potential @ q
        if eps_value > 1:
            alpha = 3 / (4 * np.pi * 8) * (eps_value - 1) / (eps_value + 2)
            source = np.concatenate([f @ q for f in self.field])
            matrix = np.eye(3 * len(q)) - alpha * np.block(self.tensor)
            dipoles = np.linalg.solve(matrix, alpha * source).reshape(3, -1)
            v = v + sum(f @ p for f, p in zip(self.field, dipoles))
        v = v.reshape(self.planes, 2).mean(axis=1)
        return (np.roll(v, 1) + 2 * v + np.roll(v, -1)) / 4

    def step(self, charges, eps_value):
        v = self.plane_potential(charges, eps_value)
        n = self.planes
        return (v[n // 4] - v[3 * n // 4]) * volt_unit

    def smallest_stiffness(self, eps_value):
        """Stability of laterally uniform dipoles normal to the planes."""
        alpha = 3 / (4 * np.pi * 8) * (eps_value - 1) / (eps_value + 2)
        n = self.planes
        t = self.tensor[2][2].reshape(n, 2, n, 2).sum(axis=3).mean(axis=1)
        return np.linalg.eigvalsh(np.eye(n) - alpha * (t + t.T) / 2)[0]


def junction(planes, kind, ordered=False, moved=0.0):
    """GaAs slab in Ge: As on even planes, Ga on odd planes, two equal ends."""
    q = np.zeros((planes, 2))
    last = planes // 2
    for n in range(last + 1):
        q[n] = 1.0 if n % 2 == 0 else -1.0
    if kind == "As":
        ends = (0, last)
    else:
        q[0] = q[last] = 0.0
        ends = (1, last - 1)
    for n in ends:
        q[n] = q[n] * np.array([1.0, 0.0]) if ordered else q[n] / 2
    if moved:
        q[0] -= moved
        q[last] -= moved
        q[1] += moved
        q[last - 1] += moved
    assert abs(q.sum()) < 1e-12
    return q


cell = DiamondSupercell(40)
assert cell.smallest_stiffness(eps) > 0

# Unscreened steps, with real ordered atoms and with averaged mixed planes
bare = step_formula(1.0)
for ordered in (False, True):
    assert abs(cell.step(junction(40, "As", ordered), 1.0) / bare - 1) < 1e-3
    assert abs(cell.step(junction(40, "Ga", ordered), 1.0) / bare + 1) < 1e-3

# Screening by self-consistent dipoles, for two dielectric constants
for eps_test in (5.0, eps):
    expected = step_formula(eps_test)
    lattice_as = cell.step(junction(40, "As"), eps_test)
    lattice_ga = cell.step(junction(40, "Ga"), eps_test)
    assert abs(lattice_as / expected - 1) < 5e-3
    assert abs(lattice_ga / expected + 1) < 5e-3
lattice_difference = lattice_ga - lattice_as

# Exchange of nuclear charge between the mixed plane and the next one
lattice_moved = {}
for moved in (0.10, 0.25):
    lattice_moved[moved] = cell.step(junction(40, "As", moved=moved), eps)
    assert abs(lattice_moved[moved] - step_formula(eps, moved)) < 2e-3

# Fully abrupt junction: the mean field jumps by s0/(2 eps0 eps)
abrupt = np.zeros((40, 2))
abrupt[0:20:2], abrupt[1:20:2] = 1.0, -1.0
v = cell.plane_potential(abrupt, eps) * volt_unit
lattice_field = -((v[11] - v[9]) - (v[31] - v[29])) / (2 * d)
abrupt_field = s0 / (2 * eps0 * eps)
assert abs(lattice_field / abrupt_field - 1) < 5e-3

# Convergence with supercell length and with the width of the smeared charges
def difference_for(planes, width):
    c = DiamondSupercell(planes, width)
    return (c.step(junction(planes, "Ga"), eps)
            - c.step(junction(planes, "As"), eps))


short_cell = difference_for(24, 0.05)
wide_charge = difference_for(24, 0.06)
length_shift = lattice_difference - short_cell
width_shift = wide_charge - short_cell
assert abs(length_shift) < 5e-3 and abs(width_shift) < 5e-3

step_as = step_formula(eps)
difference = e / (4 * eps0 * eps * a)
assert abs(lattice_difference / difference - 1) < 5e-3
assert 0.55 < difference < 0.65

# Sizes of neglected effects; the material inputs here are rough values
eps_low, eps_high = 11.0, 16.0
composition_error = 0.01
error_field = composition_error * s0 / (eps0 * eps)
breakdown_field = 0.4e8
born_charge, displacement = 2.0, 0.002e-9
relaxation = born_charge * (s0 / 2) * displacement / (eps0 * eps_low)
carriers = 1e23
debye = np.sqrt(eps * eps0 * kB * temperature / (e**2 * carriers))
ge_gap = 0.7
plane_drop = s0 / 2 * d / (eps0 * eps)

MVcm = 1e8
print(f"lattice constant a: {a*1e9:.3f} nm")
print(f"dielectric constant: {eps:.1f} (no unit)")
print(f"temperature: {temperature:.0f} K")
print(f"plane spacing d: {d*1e9:.5f} nm")
print(f"atoms per area of one plane: {2/a**2*1e-4:.3e} cm^-2")
print(f"sheet charge s0: {s0*1e2:.2f} uC/cm2")
print(f"unscreened half-As step: {bare:.3f} V")
print(f"half-As step, formula: {step_as:.4f} V")
print(f"half-Ga step, formula: {-step_as:.4f} V")
print(f"difference half-Ga minus half-As, formula: {difference:.4f} V")
print(f"half-As step, dipole lattice: {lattice_as:.4f} V")
print(f"half-Ga step, dipole lattice: {lattice_ga:.4f} V")
print(f"difference, dipole lattice: {lattice_difference:.4f} V")
print(f"shift, 24 to 40 planes: {length_shift*1e3:.4f} mV")
print(f"shift, charge width 0.05a to 0.06a: {width_shift*1e3:.4f} mV")
print(f"abrupt junction mean field, formula: {abrupt_field/MVcm:.2f} MV/cm")
print(f"abrupt junction mean field, lattice: {lattice_field/MVcm:.2f} MV/cm")
for moved, value in lattice_moved.items():
    print(f"half-As step, {moved:.2f} proton/atom moved, formula: "
          f"{step_formula(eps, moved):.4f} V")
    print(f"half-As step, {moved:.2f} proton/atom moved, lattice: {value:.4f} V")
print(f"step change per 0.01 proton/atom moved: "
      f"{(step_formula(eps, 0.01)-step_as)*1e3:.2f} mV")
for value in (eps_low, eps_high):
    print(f"difference for rough dielectric constant {value:.0f}: "
          f"{-2*step_formula(value):.3f} V")
print(f"composition error considered: {composition_error*100:.0f} percent")
print(f"sheet density of that error: "
      f"{composition_error*2/a**2*1e-4:.2e} cm^-2")
print(f"one-sided field of that error: {error_field/MVcm:.3f} MV/cm")
print(f"rough breakdown field: {breakdown_field/MVcm:.1f} MV/cm")
print(f"rough As effective charge, magnitude: {born_charge:.0f} e")
print(f"As displacement considered: {displacement*1e9:.3f} nm")
print(f"step change by that displacement: {relaxation*1e3:.1f} mV")
print(f"carrier density considered: {carriers*1e-6:.1e} cm^-3")
print(f"Debye length (formula for nondegenerate carriers): {debye*1e9:.2f} nm")
print(f"Debye length / plane spacing: {debye/d:.0f} (no unit)")
print(f"potential drop between planes in a uniform medium (not valid for the dipole lattice): {plane_drop:.3f} V")
print(f"rough Ge band gap: {ge_gap:.1f} eV")
print("no test failed")
```

Running it gives:

```
lattice constant a: 0.565 nm
dielectric constant: 13.0 (no unit)
temperature: 300 K
plane spacing d: 0.14125 nm
atoms per area of one plane: 6.265e+14 cm^-2
sheet charge s0: 100.38 uC/cm2
unscreened half-As step: -4.003 V
half-As step, formula: -0.3079 V
half-Ga step, formula: 0.3079 V
difference half-Ga minus half-As, formula: 0.6159 V
half-As step, dipole lattice: -0.3079 V
half-Ga step, dipole lattice: 0.3080 V
difference, dipole lattice: 0.6159 V
shift, 24 to 40 planes: -0.6086 mV
shift, charge width 0.05a to 0.06a: 0.2615 mV
abrupt junction mean field, formula: 43.60 MV/cm
abrupt junction mean field, lattice: 43.60 MV/cm
half-As step, 0.10 proton/atom moved, formula: -0.1848 V
half-As step, 0.10 proton/atom moved, lattice: -0.1848 V
half-As step, 0.25 proton/atom moved, formula: -0.0000 V
half-As step, 0.25 proton/atom moved, lattice: 0.0000 V
step change per 0.01 proton/atom moved: 12.32 mV
difference for rough dielectric constant 11: 0.728 V
difference for rough dielectric constant 16: 0.500 V
composition error considered: 1 percent
sheet density of that error: 6.27e+12 cm^-2
one-sided field of that error: 0.872 MV/cm
rough breakdown field: 0.4 MV/cm
rough As effective charge, magnitude: 2 e
As displacement considered: 0.002 nm
step change by that displacement: 20.6 mV
carrier density considered: 1.0e+17 cm^-3
Debye length (formula for nondegenerate carriers): 13.63 nm
Debye length / plane spacing: 96 (no unit)
potential drop between planes in a uniform medium (not valid for the dipole lattice): 0.616 V
rough Ge band gap: 0.7 eV
no test failed
```
